The late reference in on-the-fly bias temperature measurements

**The problem**

A p-channel transistor is held under negative gate bias at high temperature, and its threshold voltage drifts. Removing the stress to measure the drift would let part of it relax. In an on-the-fly measurement the stress therefore stays on, and the drift is inferred from the fall of the drain current at a small drain bias. The first current reading serves as the zero. It is taken at a time t0 > 0 after stress begins, when some drift has already occurred.

Let V(t) be the true threshold shift, counted as a positive magnitude, with t measured from the start of stress. Suppose that

V(t) = A tⁿ, with A > 0 and n > 0.

The symbol tⁿ stands for the number (t/1 s)ⁿ, so A is the shift at 1 s.

(a) What local exponent, meaning the slope on log-log axes, does the reported shift have at a time t > t0?

(b) How does it behave just after t0, and how long must one wait before it lies within 10 % of n?

(c) What does a straight-line fit on log-log axes give, and what does that do to an extrapolated lifetime?

(d) Can n be recovered when the drift before t0 is unknown?

For numbers, take a 2 nm oxynitride gate dielectric (equivalent oxide thickness) at 125 °C, n = 1/6, and a true shift of 50 mV at 1000 s. The gate bias, initial threshold and drain bias have magnitudes 1.9, 0.4 and 0.05 V. The first reading comes at 1 µs, 1 ms or 1 s.

**A tempting solution**

The late reference subtracts a constant, V(t0), from the true shift. A constant has no time derivative, so the reported shift grows at the same rate as the true one. It should then show the same exponent n. Moreover, for t0 = 1 ms and t = 1000 s the ratio t0/t is one millionth, so any correction should be negligible.

**Where it fails**

Apart from a constant factor found below, the first two statements are true, but the third does not follow. A slope on log-log axes is a relative rate. For a reported shift M it is

s = d ln M/d ln t = (t/M) dM/dt.

Subtracting a constant leaves dM/dt alone but makes M smaller, and M stands in the denominator. The slope must rise.

The estimate of size fails too. What matters is the missed part of the shift, not the missed part of the time:

V(t0)/V(t) = (t0/t)ⁿ.

For t0/t = 10⁻⁶ and n = 1/6 this ratio is 10⁻¹. One millionth of the stress time contains one tenth of the drift.

**From drain current to reported shift**

At small drain bias, with all voltages taken as magnitudes, the drain current in the simple charge model is

I = µ Cox (W/L) [(VG − VT) VD − VD²/2].

Here µ is the mobility, Cox the oxide capacitance per area, and W and L the channel width and length. Put VT = VT0 + V, where VT0 is the threshold before stress, and take out the factor VD:

I = G (U − V),

G = µ Cox (W/L) VD,

U = VG − VT0 − VD/2.

In the example U = 1.9 − 0.4 − 0.025 = 1.475 V. A simple conversion multiplies the relative fall of the current by the fresh overdrive U:

M(t) = U [I(t0) − I(t)]/I(t0).

In the numerator U cancels, leaving G[V(t) − V(t0)]. The denominator is G[U − V(t0)]. Hence

M(t) = c [V(t) − V(t0)], c = U/[U − V(t0)].

The factor c does not depend on t. It changes the size of the reported shift but not its logarithmic slope. A constant leakage current cancels in the numerator and alters the denominator by a constant, so it too changes the scale alone.

**(a) The local exponent**

Insert the power law:

M = cA (tⁿ − t0ⁿ).

Differentiate with t0 fixed and multiply by t:

t dM/dt = cA n tⁿ.

Divide by M. The product cA cancels:

s = n tⁿ/(tⁿ − t0ⁿ).

Dividing numerator and denominator by tⁿ gives the answer:

s(t) = n/[1 − (t0/t)ⁿ].

The denominator lies between 0 and 1, so s > n. As t grows, (t0/t)ⁿ falls, the denominator rises towards 1, and s falls steadily towards n. The reported shift is therefore not a power law with a different exponent. Its log-log curve bends downward throughout.

At 1000 s the three references give:

- t0 = 1 µs: (t0/t)ⁿ = 0.032 and s = 0.172, which is 3 % above n.
- t0 = 1 ms: (t0/t)ⁿ = 0.100 and s = 0.185, which is 11 % above n.
- t0 = 1 s: (t0/t)ⁿ = 0.316 and s = 0.244, which is 46 % above n.

The slopes in the numerical output were found by differencing simulated drain currents in ln t. For n = 0.1, 1/6, 0.25 and 0.5, and for t/t0 = 1.5, 10 and 1000, such slopes agree with the formula to within one part in 10⁴.

The amplitude is also affected. The true shift at 1 s is 50 mV/1000^(1/6) = 15.8 mV. With t0 = 1 s this part is missed, and c = 1.0108, so the reported shift at 1000 s is 1.0108 × (50.0 − 15.8) mV = 34.6 mV instead of 50 mV.

**(b) Early and late times**

Let x = ln(t/t0). Then (t0/t)ⁿ = e^(−nx), and with z = nx

s = n/(1 − e^(−z)).

For small z, 1 − e^(−z) = z(1 − z/2 + z²/6 − ...). The reciprocal of the bracket is, to second order,

1 + (z/2 − z²/6) + (z/2)² = 1 + z/2 + z²/12.

Multiplying by n/z = 1/x gives

s = 1/x + n/2 + n²x/12 + ...

The leading term does not contain n. Just after t0 the slope is set by the choice of reference time and hardly by the device. For t0 = 1 s and t = 10 s, x = 2.303, and the three terms are 0.4343 + 0.0833 + 0.0053 = 0.5229, the value in the output. Had the true exponent been 0.25, half as large again, the formula would give 0.571, a rise of 9 %.

The limit n → 0 at fixed x leaves s = 1/x. This is also the slope for logarithmic growth, V = B ln t + constant, because then M is proportional to ln(t/t0) and

d ln M/d ln t = 1/ln(t/t0).

Readings confined to times shortly after t0 thus distinguish poorly between a small power and a logarithm.

Restarting the clock at t0 does not help. If the data are plotted against t − t0, the slope becomes

d ln M/d ln(t − t0) = [(t − t0)/M] dM/dt = (1 − t0/t) s.

For t → t0 the first factor tends to x and s to 1/x, so the new slope starts at 1, whatever the value of n. At t = 10 s with t0 = 1 s it is 0.9 × 0.523 = 0.47, still far above 1/6. At t = 1000 s the factor is 0.999 and the excess over n is nearly unchanged.

For the waiting time, let s = n(1 + ε), where ε is the excess relative to n. Then

1 − (t0/t)ⁿ = 1/(1 + ε),

(t0/t)ⁿ = ε/(1 + ε),

t = t0 (1 + 1/ε)^(1/n).

For ε = 0.1 and n = 1/6 the factor is 11⁶ = 1.77 × 10⁶. The wait is 1.8 s for a reference at 1 µs, about half an hour (1770 s) for 1 ms, and 1.77 × 10⁶ s, or 20 days, for 1 s. With n = 1/2 the factor would be 11² = 121. The slow approach comes from the small exponent.

**(c) A straight-line fit and its extrapolation**

Let y = ln t, and let the readings be dense and evenly spaced in y from a to b, with midpoint m = (a + b)/2. The least-squares slope of ln M is

β = ∫ (y − m) ln M dy / ∫ (y − m)² dy,

with both integrals from a to b. The lower one equals (b − a)³/12. For the upper one define

w(y) = (y − a)(b − y)/2, so that dw/dy = (a + b − 2y)/2 = m − y.

Thus y − m = −dw/dy. Integrate by parts. The boundary terms vanish because w is zero at both ends, and d ln M/dy = s, so the upper integral is ∫ w s dy. Hence

β = ∫ [6(y − a)(b − y)/(b − a)³] s dy.

The weight is positive between the ends, and its integral is 1 because ∫ (y − a)(b − y) dy = (b − a)³/6. The fitted exponent is therefore an average of the local exponents, weighted towards the middle of the logarithmic window. It lies between the values at the two ends and above n.

For readings from 10 to 1000 s and t0 = 1 s, the end values are 0.523 and 0.244, and the fit gives 0.323, nearly twice the true exponent. For t0 = 1 ms it gives 0.196, and for 1 µs it gives 0.175.

Now let failure mean a shift of 100 mV. In the ideal power law, doubling the shift from 50 mV multiplies the time by 2⁶ = 64, so the true time is 6.4 × 10⁴ s. The fitted lines reach 100 mV at 6.2 × 10⁴, 5.5 × 10⁴ and 2.1 × 10⁴ s for references at 1 µs, 1 ms and 1 s. The last is too short by a factor of three.

Two errors compete here. The reported shift is too small, which delays the predicted failure, and the fitted slope is too steep, which hastens it. At 100 mV the slope wins. For a 50 mV criterion the same line with t0 = 1 s gives

2.13 × 10⁴ s × (1/2)^(1/0.3232) = 2.5 × 10³ s,

whereas the true time is 1000 s. The predicted time is now too long. A late reference is thus not a safe error in either direction: its sign depends on how far the criterion lies beyond the data.

**(d) Removing the unknown offset**

Take readings at t, rt and r²t, with r > 1 and t > t0. Each contains the same offset, which disappears from the differences:

D1 = M(rt) − M(t) = cA tⁿ (rⁿ − 1),

D2 = M(r²t) − M(rt) = cA rⁿ tⁿ (rⁿ − 1).

Their ratio is free of c, A and t0:

D2/D1 = rⁿ, so n = ln(D2/D1)/ln r.

The missed shift follows as well. From D1, cA tⁿ = D1/(rⁿ − 1). Since M(t) = cA tⁿ − cV(t0),

K = cV(t0) = D1/(rⁿ − 1) − M(t).

To remove c, insert its definition: K[U − V(t0)] = U V(t0), which gives

V(t0) = KU/(U + K).

For t0 = 1 s the reported shifts at 10, 100 and 1000 s are 7.477, 18.451 and 34.559 mV. Therefore

D1 = 10.974 mV, D2 = 16.108 mV, D2/D1 = 1.468,

n = log₁₀ 1.468 = 0.167.

The missed part is K = 10.974/0.4678 − 7.477 = 15.98 mV. Removing c gives V(t0) = 15.98 × 1475/(1475 + 15.98) = 15.8 mV, the true shift at 1 s.

Differences are more sensitive to error than the readings themselves. If the middle reading is 0.1 mV too high, D1 becomes 11.074 mV and D2 becomes 16.008 mV. Their ratio is 1.4456, and n comes out as 0.160, 4 % low. The missed part becomes 11.074/0.4456 − 7.477 = 17.4 mV, 9 % high.

The method also presumes a power law and a current that falls linearly with the shift. A fourth reading at r³t supplies a necessary but not sufficient check, because the next ratio of differences must again equal rⁿ. With the mobility loss by new charge estimated in the next section, the same three reading times and t0 = 1 s would give n = 0.155 and a missed shift of 43 mV instead of 15.8 mV, while the next ratio would differ by only about 1 %. The overdrive-dependent mobility estimated there would instead give a missed shift of 10.8 mV, with the next ratio differing by only 0.3 %. Departures of the true growth from a power law can pass the check as well. The fast hole trapping estimated there would give n = 0.155 and a missed shift of 19.3 mV where the true shift at 1 s is 21.8 mV, with the next ratio differing by 0.8 %. Exhaustion of the bonds would give n = 0.154 with a difference of 1.3 %. An error of 0.1 mV in the second reading alone makes the two ratios differ by about 2 %, so at that accuracy the check cannot detect these effects. The exponent and the missed shift are therefore trustworthy only if changes of mobility during the stress, of either kind, and departures from a single power law are negligible or have been corrected for. If the ratios drift by more than the reading error allows, a single power law with a constant offset does not describe the data.

**How far a real transistor departs from this**

The parameters are rough values for negative bias stress of a thin oxynitride device. The inversion charge alone corresponds to an SiO2-equivalent field of 1.475 V/2 nm = 7.4 MV/cm, strong enough for accelerated stress. The assumptions that real devices break are the pure power law and the linear response of the current. The estimates below keep the underlying power-law drive P = A tⁿ fixed, with t0 = 1 ms and t = 1000 s, where the ideal slope is 0.185. Their coefficients are rough too, and percentages are relative to that slope.

Scattering by the new charge can lower the mobility. Model this by dividing the current by 1 + αV. Then

I(t0) − I(t) = G (1 + αU)[V(t) − V(t0)]/{[1 + αV(t0)][1 + αV(t)]},

because the cross terms αV(t)V(t0) cancel when the two fractions are combined. Dividing by I(t0) gives

M = c (1 + αU)[V(t) − V(t0)]/[1 + αV(t)].

A shift of 50 mV corresponds to 5.4 × 10¹¹ charges per cm² at the interface. With a scattering coefficient of 10⁻¹³ cm², αV = 0.054 and α = 1.08 V⁻¹. The last denominator grows with time and lowers the slope by 5 %. The factor 1 + αU = 2.6 does much more to the amplitude: the reported shift becomes 111 mV instead of 45 mV. In this model most of the current loss is a mobility loss that the conversion misreads as threshold shift. The exponent is far less affected than the amplitude, since a constant factor cancels from a logarithmic slope.

A mobility that falls with overdrive, as 1/[1 + θ(U − V)], acts the other way. The same algebra gives M = c[V(t) − V(t0)]/{1 + θ[U − V(t)]}. For θ = 0.3 V⁻¹ the reported shift drops to 32 mV, while the slope rises by 1 %.

Three further effects change the true growth:

- If the charge comes from 5 × 10¹² breakable Si-H bonds per cm², breaking all of them would give a shift B = 0.46 V. With V = B[1 − e^(−P/B)], about a tenth of them are used up at 1000 s, and the slope falls by 5 %.
- Positive interface charge at fixed gate bias displaces a fraction V/U of the inversion holes. If the whole accumulated shift scales with the present hole density, V = P(1 − V/U), and the slope falls by 3 %. If only the generation rate scales with it, dV/dP = 1 − V/U, and the fall is half as large. The combined value below uses the first form.
- Fast hole trapping that adds 1 mV per decade of time from 1 µs onward contributes 6 mV between the reference and 1000 s. The slope becomes (8.33 + 0.43)/(45 + 6) = 0.172, a fall of 7 %. The numerator adds the two rates per unit of ln t, in mV.

With all five included, the slope is 0.152. This is 18 % below the ideal reported value and 9 % below n itself, so for a reference at 1 ms these effects more than cancel the steepening. For a reference at 1 s they lower the slope only from 0.244 to 0.215, which is still above n. A measured slope near 1/6 is therefore not proof that the reference was early enough.

For a channel 1 µm long with a mobility of 60 cm²/(V s), gate tunnelling at an assumed 1 A/cm², half of it reaching the drain, is 0.07 % of the drain current. If constant, it leaves the slope unchanged. Dielectric breakdown is not modelled, and the device is assumed to survive the stress. The numerical output gives the separate values.

Numbers as computed

```
Gate, threshold, drain bias: 1.9, 0.4, 0.05 V
Oxide thickness 2.0 nm, temperature 125.0 C
Fresh overdrive U: 1.475 V
Inversion part of oxide field: 7.38 MV/cm
Oxide capacitance: 1.727 uF/cm2
Width, length: 10.0, 1.0 um; mobility 60.0 cm2/Vs
Fresh drain current: 76.4 uA
True exponent n: 0.1667
True shift at 1000 s: 50.0 mV
Amplitude (true shift at 1 s): 15.81 mV
-- reference at t0 = 1e-06 s
missed shift 1.58 mV, scale c 1.0011
reported shift at 1000 s: 48.47 mV
local exponent at 10, 100, 1000 s: 0.1789, 0.1748, 0.1721
time to 10 % excess: 1.772 s
fitted exponent 10-1000 s: 0.1749; time to 100 mV: 6.2e+04 s
-- reference at t0 = 0.001 s
missed shift 5.00 mV, scale c 1.0034
reported shift at 1000 s: 45.15 mV
local exponent at 10, 100, 1000 s: 0.2124, 0.1953, 0.1852
time to 10 % excess: 1772 s
fitted exponent 10-1000 s: 0.1960; time to 100 mV: 5.51e+04 s
-- reference at t0 = 1 s
missed shift 15.81 mV, scale c 1.0108
reported shift at 1000 s: 34.56 mV
local exponent at 10, 100, 1000 s: 0.5229, 0.3110, 0.2437
time to 10 % excess: 1.772e+06 s
fitted exponent 10-1000 s: 0.3232; time to 100 mV: 2.13e+04 s
True time to 100 mV: 6.4e+04 s
Readings at 10, 100, 1000 s, t0 = 1 s: 7.477, 18.451, 34.559 mV
Three-reading exponent 0.1667, missed shift c V(t0) 15.98 mV
Exponent if middle reading is 0.1 mV high: 0.1600
-- neglected effects, t0 = 1 ms, t = 1000 s
theta 0.3 1/V, scattering 1e-13 cm2, bonds 5e+12 1/cm2
hole trapping 1 mV/decade from 1e-06 s
charge density for 50 mV: 5.39e+11 1/cm2
local exponent, ideal: 0.1852
overdrive-dependent mobility: 0.1869 (+0.95 %)
mobility loss by new charge: 0.1767 (-4.60 %)
exhaustion of Si-H bonds: 0.1764 (-4.77 %)
displaced inversion holes: 0.1797 (-2.95 %)
fast hole trapping: 0.1719 (-7.17 %)
all five together: 0.1517 (-18.09 %)
reported shift with theta: 31.63 mV
reported shift with new-charge scattering: 110.95 mV
gate leakage 1.0 A/cm2, half to drain: 0.065 % of drain current
```
